# Surface photovoltage of a Schottky contact on cooling: verification in Python

```python
# Result under test: the ideal thermionic surface photovoltage of a Schottky contact,
#   V = (kT/q) ln(1 + J/J0),  J0 = A T^2 exp(-phi/kT),
# is below 1 mV at 300 K and 0.44 V at 100 K for phi = 0.7 eV,
# A = 112 A/cm2K2, J = 1e-7 A/cm2, and grows monotonically on cooling.
# phi: barrier (eV); A: Richardson constant; J: net photocurrent density;
# J0: thermionic saturation current density; V: photovoltage (V).
# Rough silicon-like values are used only to size the neglected effects.
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

q, hbar, m0 = c.e, c.hbar, c.m_e
k_eV = c.k / q
phi, A, J = 0.7, 112.0, 1e-7

def sat_current(T):
    return A * T**2 * np.exp(-phi / (k_eV * T))

def photovoltage(T):
    return k_eV * T * np.log1p(J / sat_current(T))

# ---- flux over the barrier from a Fermi-Dirac integral in k space ----
mass = A * 1e4 * c.h**3 / (4 * np.pi * q * c.k**2)
nodes, weights = np.polynomial.legendre.leggauss(80)
u = 3.5 * (nodes + 1)
wu = 3.5 * weights
U, P = np.meshgrid(u, u, indexing="ij")
WW = np.outer(wu, wu)

def flux_current(barrier, T):
    """A/cm2 carried by carriers with v_z > 0 above the barrier (eV)."""
    k_th = np.sqrt(2 * mass * c.k * T) / hbar
    f = 1 / (np.exp(barrier / (k_eV * T) + U**2 + P**2) + 1)
    integral = np.sum(WW * 2 * np.pi * P * U * f)
    return q * 2 / (2 * np.pi)**3 * k_th**3 * (hbar * k_th / mass) * integral * 1e-4

V_flux = {}
for T in (300.0, 200.0, 100.0):
    assert abs(flux_current(phi, T) / sat_current(T) - 1) < 1e-7
    V_flux[T] = brentq(lambda v: flux_current(phi - v, T) - flux_current(phi, T) - J,
                       0, 0.6, xtol=1e-14)
    assert abs(V_flux[T] / photovoltage(T) - 1) < 1e-6
assert V_flux[300.0] < 1e-3
assert abs(V_flux[100.0] - 0.44) < 0.005

# ---- monotonic growth, slope, limits, crossover ----
def slope(T):
    r = J / sat_current(T)
    return k_eV * (np.log1p(r) - (2 + phi / (k_eV * T)) * r / (1 + r))

for T in (300.0, 250.0, 100.0):
    numeric = (photovoltage(T + 0.01) - photovoltage(T - 0.01)) / 0.02
    assert abs(numeric / slope(T) - 1) < 1e-5
assert np.all(np.diff(photovoltage(np.linspace(50, 400, 2000))) < 0)
x = np.linspace(0, 100, 20001)
excess = (1 + np.exp(-x)) * np.logaddexp(0, x) - x
assert excess.max() < 1 / np.e + 2 * np.log(2) < 2

w = lambertw(phi / (2 * k_eV) * np.sqrt(A / J)).real
T_cross = phi / (2 * k_eV * w)
T_root = brentq(lambda T: np.log(sat_current(T) / J), 150, 350)
assert abs(T_cross - T_root) < 1e-6
T_1mV = brentq(lambda T: photovoltage(T) - 1e-3, 150, 300)
V_linear = k_eV * 300 * J / sat_current(300.0)
assert abs(V_linear / V_flux[300.0] - 1) < 0.01
apparent_cold = k_eV * 100 * np.log(A * 100**2 / J)
assert abs(apparent_cold - (phi - V_flux[100.0])) < 1e-6

# ---- rough silicon-like values for the neglected effects ----
N = 1e16                    # donors, cm^-3
eps_r, m_dos, m_tun = 11.7, 1.08, 0.26
donor = 0.045               # donor depth, eV
sigma = 0.03                # spread of barrier heights, eV
v_sat = 1e7                 # assumed supply velocity, cm/s; a low value, since low-field
                            # mobility and the barrier field can give above 2e7
tau = 1e-6                  # recombination lifetime, s
gap = {300.0: 1.12, 100.0: 1.16}
eps = eps_r * c.epsilon_0
N_SI = N * 1e6

def band_density(T, m_rel):
    return 2 * (m_rel * m0 * c.k * T / (2 * np.pi * hbar**2))**1.5 * 1e-6

def free_electrons(T):
    g = band_density(T, m_dos) / 2 * np.exp(-donor / (k_eV * T))
    return 2 * g * N / (g + np.sqrt(g * g + 4 * g * N))

def fermi_depth(T):
    return k_eV * T * np.log(band_density(T, m_dos) / free_electrons(T))

for T in (300.0, 100.0):
    def neutrality(z):
        n = band_density(T, m_dos) * np.exp(-z / (k_eV * T))
        ionized = N / (1 + 2 * np.exp((donor - z) / (k_eV * T)))
        return n - ionized
    assert abs(brentq(neutrality, 0.001, 0.5) - fermi_depth(T)) < 1e-8

def width(bending):
    return np.sqrt(2 * eps * bending / (q * N_SI))       # m

def image_lowering(bending):
    field = 2 * bending / width(bending)
    return np.sqrt(q * field / (4 * np.pi * eps))

E00 = hbar / 2 * np.sqrt(N_SI / (m_tun * m0 * eps))       # eV

def wkb_exponent(depth, bending):
    s = np.sqrt(depth / bending)
    return bending / E00 * (s - (1 - s * s) * np.arctanh(s))

def tunnel_factor(T, bending):
    s = 0.5 * (nodes + 1)
    depth = bending * s**2
    expo = depth / (k_eV * T) - wkb_exponent(depth, bending)
    return 1 + np.sum(0.5 * weights * 2 * bending * s * np.exp(expo)) / (k_eV * T)

# tunnelling exponent by integration along the path
b_test, e_test = 0.2, 0.12
W_test = width(b_test)
x_turn = W_test * (1 - np.sqrt(e_test / b_test))
path = quad(lambda y: np.sqrt(max(b_test * (1 - y * x_turn / W_test)**2 - e_test, 0)),
            0, 1)[0] * x_turn
direct = 2 / hbar * np.sqrt(2 * m_tun * m0 * q) * path
assert abs(direct / wkb_exponent(b_test - e_test, b_test) - 1) < 1e-5
# image lowering from the maximum of the full potential; the formula takes
# the field as constant, which costs a fraction of order (peak position)/width
top = minimize_scalar(lambda y: -(b_test * (1 - y * 1e-9 / W_test)**2
                      - q / (16 * np.pi * eps * y * 1e-9)),
                      bounds=(0.2, 30), method="bounded")
assert abs((b_test + top.fun) / image_lowering(b_test) - 1) < 0.03
# average over the Gaussian spread of barriers
for T in (300.0, 100.0):
    kT = k_eV * T
    centre = -sigma**2 / kT
    mean = quad(lambda d: np.exp(-d * d / (2 * sigma**2) - d / kT)
                / (sigma * np.sqrt(2 * np.pi)),
                centre - 9 * sigma, centre + 9 * sigma)[0]
    assert abs(np.log(mean) - sigma**2 / (2 * kT**2)) < 1e-6

effects = ["image force", "tunnelling", "barrier spread", "finite drift", "gap change"]

def log_factor(name, T, v):
    """Logarithm of the factor by which an effect multiplies J0."""
    kT = k_eV * T
    bending = phi - fermi_depth(T) - v
    if name == "image force":
        return image_lowering(bending) / kT
    if name == "tunnelling":
        return np.log(tunnel_factor(T, bending))
    if name == "barrier spread":
        return sigma**2 / (2 * kT**2)
    if name == "finite drift":
        v_thermal = A * T**2 / (q * band_density(T, m_dos))
        return -np.log1p(v_thermal / v_sat)
    return -(gap[T] - gap[300.0]) / kT

def corrected(T, names):
    def balance(v):
        g = sum(log_factor(name, T, v) for name in names)
        return v - k_eV * T * np.log1p(J / sat_current(T) * np.exp(-g))
    return brentq(balance, 0, phi - fermi_depth(T) - 0.005, xtol=1e-13)

for T in (300.0, 100.0):
    assert abs(corrected(T, []) - photovoltage(T)) < 1e-10
    assert photovoltage(T) < phi - fermi_depth(T)
assert corrected(300.0, effects) < 1e-3

def recombination(T):
    v = photovoltage(T)
    ni = band_density(T, m_dos) * np.exp(-gap[T] / (2 * k_eV * T))
    W_cm = width(phi - fermi_depth(T) - v) * 100
    return q * ni * W_cm / (2 * tau) * np.expm1(v / (2 * k_eV * T))

for T in (300.0, 100.0):
    assert recombination(T) < 0.01 * J

bend_dark = phi - fermi_depth(100.0)
bend_light = bend_dark - photovoltage(100.0)
charge = q * N * (width(bend_dark) - width(bend_light)) * 100
supply = A * 100**2 * np.exp(-fermi_depth(100.0) / (k_eV * 100))
assert J < supply

# ---- output ----
print(f"Barrier {phi} eV, A {A} A/cm2K2, photocurrent {J:.0e} A/cm2")
print(f"Mass implied by A: {mass / m0:.3f} electron masses")
print(f"Photocurrent as particle flux: {J / q:.2e} /cm2 s")
for T in (300.0, 250.0, 200.0, 150.0, 100.0):
    v = photovoltage(T)
    print(f"T {T:.0f} K: kT {1e3 * k_eV * T:.3f} meV, phi/kT {phi / (k_eV * T):.2f}, "
          f"J0 {sat_current(T):.3e} A/cm2")
    print(f"   J/J0 {J / sat_current(T):.3e}, V {1e3 * v:.4g} mV, "
          f"apparent barrier {phi - v:.4f} eV")
print(f"V from flux balance: 300 K {1e3 * V_flux[300.0]:.4f} mV, "
      f"100 K {V_flux[100.0]:.4f} V")
print(f"Linear limit at 300 K: {1e3 * V_linear:.4f} mV")
print(f"kT ln(A T^2/J) at 100 K: {apparent_cold:.4f} eV")
print(f"Slope dV/dT at 100 K: {1e3 * slope(100.0):.3f} mV/K")
print(f"Crossover J = J0 at {T_cross:.2f} K, V there {1e3 * photovoltage(T_cross):.2f} mV")
print(f"V reaches 1 mV at {T_1mV:.1f} K")
print(f"Largest excess in monotonicity bound: {excess.max():.3f} (must be < 2)")
print("Rough silicon-like values for neglected effects:")
print(f"  donors {N:.0e} /cm3, depth {1e3 * donor:.0f} meV, permittivity {eps_r}")
print(f"  masses: density of states {m_dos}, tunnelling {m_tun}; spread {1e3 * sigma:.0f} meV")
print(f"  assumed supply velocity {v_sat:.0e} cm/s, lifetime {tau:.0e} s, "
      f"gaps {gap[300.0]} and {gap[100.0]} eV (300, 100 K)")
print(f"  tunnelling energy E00 {1e3 * E00:.3f} meV")
for T in (300.0, 100.0):
    print(f"  {T:.0f} K: free electrons {free_electrons(T):.2e} /cm3, "
          f"Fermi depth {fermi_depth(T):.3f} eV, dark bending {phi - fermi_depth(T):.3f} eV")
print(f"Flat-band limit on photocurrent at 100 K: {supply:.2e} A/cm2")
print("Corrected V, one effect at a time (300 K in mV; 100 K in V):")
for name in effects:
    print(f"  {name}: {1e3 * corrected(300.0, [name]):.4f} mV; "
          f"{corrected(100.0, [name]):.4f} V")
print(f"  all five: {1e3 * corrected(300.0, effects):.4f} mV; "
      f"{corrected(100.0, effects):.4f} V")
print(f"Recombination current: 300 K {recombination(300.0):.1e}, "
      f"100 K {recombination(100.0):.1e} A/cm2")
print(f"Shunt carrying all of J at 100 K: {photovoltage(100.0) / J / 1e6:.2f} Mohm cm2")
print(f"Minimum charging time from dark equilibrium at 100 K: {charge / J:.2f} s")
print("OK")
```

It prints:

```
Barrier 0.7 eV, A 112.0 A/cm2K2, photocurrent 1e-07 A/cm2
Mass implied by A: 0.932 electron masses
Photocurrent as particle flux: 6.24e+11 /cm2 s
T 300 K: kT 25.852 meV, phi/kT 27.08, J0 1.754e-05 A/cm2
   J/J0 5.702e-03, V 0.147 mV, apparent barrier 0.6999 eV
T 250 K: kT 21.543 meV, phi/kT 32.49, J0 5.417e-08 A/cm2
   J/J0 1.846e+00, V 22.53 mV, apparent barrier 0.6775 eV
T 200 K: kT 17.235 meV, phi/kT 40.62, J0 1.028e-11 A/cm2
   J/J0 9.726e+03, V 158.3 mV, apparent barrier 0.5417 eV
T 150 K: kT 12.926 meV, phi/kT 54.15, J0 7.628e-18 A/cm2
   J/J0 1.311e+10, V 301.1 mV, apparent barrier 0.3989 eV
T 100 K: kT 8.617 meV, phi/kT 81.23, J0 5.899e-30 A/cm2
   J/J0 1.695e+22, V 441.1 mV, apparent barrier 0.2589 eV
V from flux balance: 300 K 0.1470 mV, 100 K 0.4411 V
Linear limit at 300 K: 0.1474 mV
kT ln(A T^2/J) at 100 K: 0.2589 eV
Slope dV/dT at 100 K: -2.762 mV/K
Crossover J = J0 at 254.52 K, V there 15.20 mV
V reaches 1 mV at 280.6 K
Largest excess in monotonicity bound: 1.386 (must be < 2)
Rough silicon-like values for neglected effects:
  donors 1e+16 /cm3, depth 45 meV, permittivity 11.7
  masses: density of states 1.08, tunnelling 0.26; spread 30 meV
  assumed supply velocity 1e+07 cm/s, lifetime 1e-06 s, gaps 1.12 and 1.16 eV (300, 100 K)
  tunnelling energy E00 1.065 meV
  300 K: free electrons 9.96e+15 /cm3, Fermi depth 0.205 eV, dark bending 0.495 eV
  100 K: free electrons 6.82e+15 /cm3, Fermi depth 0.058 eV, dark bending 0.642 eV
Flat-band limit on photocurrent at 100 K: 1.41e+03 A/cm2
Corrected V, one effect at a time (300 K in mV; 100 K in V):
  image force: 0.0630 mV; 0.4232 V
  tunnelling: 0.0975 mV; 0.4321 V
  barrier spread: 0.0751 mV; 0.3889 V
  finite drift: 0.1797 mV; 0.4421 V
  gap change: 0.1470 mV; 0.4811 V
  all five: 0.0261 mV; 0.4020 V
Recombination current: 300 K 6.4e-11, 100 K 5.4e-18 A/cm2
Shunt carrying all of J at 100 K: 4.41 Mohm cm2
Minimum charging time from dark equilibrium at 100 K: 0.20 s
OK
```
